# Does quantum confinement raise the resistivity of 10 nm copper films?: a numerical check

```python
"""Confinement versus surface scattering in a thin free-electron metal film.

Result under test: with smooth hard walls and short-range bulk scattering,
    rho_film / rho_bulk = (N + 1/2) / nu0,   nu0 = kF d / pi,
which differs from 1 by order 1/nu0, whereas diffuse walls give the much
larger Fuchs-Sondheimer factor 1/Phi.
Symbols: d thickness, kF bulk Fermi wavenumber, N occupied subbands,
nu = (film Fermi wavenumber) d / pi at fixed electron density,
mfp bulk mean free path, p specular probability at each wall,
u = |kz| / (Fermi wavenumber), Phi = conductivity ratio film/bulk.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

density = 85.0        # electrons per nm^3
mfp = 40.0            # nm
thickness = 10.0      # nm
temperature = 300.0   # K
hbar, mass, charge = const.hbar, const.m_e, const.e

kF = (3 * np.pi**2 * density) ** (1 / 3)
fermi_wavelength = 2 * np.pi / kF
nu0 = kF * thickness / np.pi


def electron_count(nu):
    """Scaled sheet density: sum of nu^2 - j^2 over occupied subbands."""
    j = np.arange(1, int(np.floor(nu)) + 1)
    return np.sum(nu**2 - j**2)


def fill_film(bulk_nu):
    """Film Fermi wavenumber (scaled) and subband number at fixed density."""
    target = 2 * bulk_nu**3 / 3
    nu = brentq(lambda y: electron_count(y) - target, bulk_nu, bulk_nu + 1)
    return nu, int(np.floor(nu))


def wall_factor(u, p, ratio):
    """Thickness-averaged current factor; ratio = mfp / d."""
    x = 1 / (ratio * u)
    decay = np.exp(-x)
    return 1 - (1 - p) * (1 - decay) / (x * (1 - p * decay))


def phi_surface(p, ratio):
    def integrand(u):
        return 1.5 * (1 - u**2) * wall_factor(u, p, ratio)
    return quad(integrand, 1e-12, 1, epsabs=1e-11)[0]


nu, N = fill_film(nu0)

# Density of states from the change of the electron count with energy
step = 1e-4
film_slope = (electron_count(nu + step) - electron_count(nu - step)) / (
    (nu + step) ** 2 - (nu - step) ** 2)
bulk_slope = (2 / 3) * ((nu0 + step) ** 3 - (nu0 - step) ** 3) / (
    (nu0 + step) ** 2 - (nu0 - step) ** 2)
dos_ratio = film_slope / bulk_slope
assert abs(dos_ratio - N / nu0) < 1e-6

# Golden-rule rates from quadrature of the standing waves
points = 400
z = (np.arange(points) + 0.5) / points
subbands = np.arange(1, N + 1)
prob = 2 * np.sin(np.pi * np.outer(subbands, z)) ** 2
overlap = prob @ prob.T / points
rate_ratio = overlap.sum(axis=1) / nu0
confinement = (N + 0.5) / nu0
assert np.allclose(rate_ratio, confinement, rtol=1e-10)

# Subband conductivity compared with the Drude form, in SI units
vF = hbar * kF * 1e9 / mass
tau = mfp * 1e-9 / vF
tau_film = tau / rate_ratio[0]
k_unit = np.pi / (thickness * 1e-9)
v_squared = (hbar * k_unit / mass) ** 2 * (nu**2 - subbands**2)
dos_2d = mass / (np.pi * hbar**2)
sigma_film = charge**2 * tau_film * dos_2d * np.sum(v_squared) / 2 / (
    thickness * 1e-9)
drude_film = density * 1e27 * charge**2 * tau_film / mass
assert abs(sigma_film / drude_film - 1) < 1e-9
rho_bulk = mass / (density * 1e27 * charge**2 * tau)
assert abs(1 / (sigma_film * rho_bulk) - confinement) < 1e-9

# Thickness scan over four complete subband periods
scan_nu0 = nu0 - 2 + 4 * (np.arange(1000) + 0.5) / 1000
scan_N = np.array([fill_film(value)[1] for value in scan_nu0])
scan_change = (scan_N + 0.5) / scan_nu0 - 1
scaled = scan_change * scan_nu0
assert abs(scaled.min() + 0.25) < 0.015
assert abs(scaled.max() - 0.75) < 0.015
assert abs(scaled.mean() - 0.25) < 0.015

# Finite-difference Boltzmann solution with partly specular walls
ratio = mfp / thickness
nodes, weights = np.polynomial.legendre.leggauss(20)
nodes, weights = (nodes + 1) / 2, weights / 2
cells = 400


def boltzmann_average(u, p):
    half = 1 / (2 * cells * u * ratio)
    matrix = np.zeros((cells + 1, cells + 1))
    i = np.arange(cells)
    matrix[i, i] = half - 1
    matrix[i, i + 1] = half + 1
    matrix[cells, 0], matrix[cells, cells] = 1, -p
    source = np.full(cells + 1, 2 * half)
    source[cells] = 0
    g = np.linalg.solve(matrix, source)
    return np.mean((g[1:] + g[:-1]) / 2)


numeric_phi = {}
for p in (0.0, 0.5):
    averages = np.array([boltzmann_average(u, p) for u in nodes])
    assert np.max(np.abs(averages - wall_factor(nodes, p, ratio))) < 1e-3
    numeric_phi[p] = np.sum(weights * 1.5 * (1 - nodes**2) * averages)
    # tolerance covers the second-order error of the spatial grid
    assert abs(numeric_phi[p] - phi_surface(p, ratio)) < 3e-4
phi_diffuse = phi_surface(0.0, ratio)
phi_half = phi_surface(0.5, ratio)

# Diffuse fraction at which surfaces match the largest confinement rise
largest_rise = 3 / (4 * nu0)
threshold = brentq(
    lambda q: 1 / phi_surface(1 - q, ratio) - 1 - largest_rise, 1e-5, 0.2)
threshold_estimate = fermi_wavelength / mfp
# the estimate is first order in the diffuse fraction
assert abs(threshold / threshold_estimate - 1) < 0.1
small = 1e-4
weak_slope = (1 / phi_surface(1 - small, ratio) - 1) / small
assert abs(weak_slope / (3 * ratio / 8) - 1) < 2e-3

# Discrete subband angles and diffuse walls together
film_ratio = ratio * nu / (N + 0.5)
current_weight = nu**2 - subbands**2
phi_discrete = np.sum(
    current_weight * wall_factor(subbands / nu, 0.0, film_ratio)
) / np.sum(current_weight)
phi_smooth = phi_surface(0.0, film_ratio)
endpoint = 3 / (4 * nu)
phi_endpoint = (phi_smooth - endpoint) / (1 - endpoint)
assert abs(phi_discrete - phi_endpoint) < 0.05 * abs(phi_smooth - phi_discrete)
combined = confinement / phi_discrete
extra = combined * phi_diffuse - 1
surface_rise = 1 / phi_diffuse - 1
assert surface_rise > 20 * np.max(np.abs(scan_change))
assert abs(extra) < 0.1 * surface_rise

# Energy scales
level_unit = (hbar * k_unit) ** 2 / (2 * mass) / charge
spacing = level_unit * ((N + 1) ** 2 - N**2)
thermal = const.k * temperature / charge
wall_width = hbar * vF / (thickness * 1e-9) / charge
micro = 1e8  # ohm m to microohm cm

print(f"electron density: {density:.1f} nm^-3")
print(f"bulk mean free path: {mfp:.1f} nm")
print(f"film thickness: {thickness:.1f} nm")
print(f"bulk Fermi wavenumber: {kF:.3f} nm^-1")
print(f"Fermi wavelength: {fermi_wavelength:.4f} nm")
print(f"thickness period of subbands: {np.pi / kF:.4f} nm")
print(f"nu0 = kF d/pi: {nu0:.3f}")
print(f"nu in film at fixed density: {nu:.3f}")
print(f"occupied subbands N: {N}")
print(f"density of states, film/bulk: {dos_ratio:.4f}")
print(f"bulk relaxation time: {tau * 1e15:.2f} fs")
print(f"bulk resistivity: {rho_bulk * micro:.3f} microohm cm")
print(f"confinement only, rho/rho_bulk: {confinement:.4f}")
print(f"confinement only, rho: {confinement * rho_bulk * micro:.3f} microohm cm")
print(f"thickness scan from: {scan_nu0[0] * np.pi / kF:.2f} nm")
print(f"thickness scan to: {scan_nu0[-1] * np.pi / kF:.2f} nm")
print(f"lowest confinement change in scan: {100 * scan_change.min():.2f} %")
print(f"highest confinement change in scan: {100 * scan_change.max():.2f} %")
print(f"mean confinement change in scan: {100 * scan_change.mean():.2f} %")
print(f"mfp/d: {ratio:.2f}")
print(f"Phi, p=0, formula: {phi_diffuse:.4f}")
print(f"Phi, p=0, Boltzmann grid: {numeric_phi[0.0]:.4f}")
print(f"Phi, p=0.5, formula: {phi_half:.4f}")
print(f"Phi, p=0.5, Boltzmann grid: {numeric_phi[0.5]:.4f}")
print(f"surface only, p=0, rho/rho_bulk: {1 / phi_diffuse:.3f}")
print(f"surface only, p=0.5, rho/rho_bulk: {1 / phi_half:.3f}")
print(f"surface only, p=0, rho: {rho_bulk * micro / phi_diffuse:.3f} microohm cm")
print(f"surface only, p=0.5, rho: {rho_bulk * micro / phi_half:.3f} microohm cm")
print(f"Phi, p=0, discrete subbands: {phi_discrete:.4f}")
print(f"Phi, p=0, endpoint estimate: {phi_endpoint:.4f}")
print(f"both effects, p=0, rho/rho_bulk: {combined:.3f}")
print(f"extra rho from confinement at p=0: {100 * extra:.2f} %")
print(f"largest confinement rise 3/(4 nu0): {100 * largest_rise:.2f} %")
print(f"threshold diffuse fraction, solved: {100 * threshold:.2f} %")
print(f"threshold estimate lambda_F/mfp: {100 * threshold_estimate:.2f} %")
print(f"subband spacing at Fermi level: {spacing * 1000:.0f} meV")
print(f"thermal energy at {temperature:.0f} K: {thermal * 1000:.1f} meV")
print(f"wall-collision width hbar vF/d: {wall_width * 1000:.0f} meV")
print("d (nm), N, confinement rho ratio, surface rho ratio (p=0):")
for d in (5.0, 10.0, 20.0, 40.0):
    local_nu0 = kF * d / np.pi
    local_N = fill_film(local_nu0)[1]
    local_surface = 1 / phi_surface(0.0, mfp / d)
    print(f"{d:.0f}, {local_N}, {(local_N + 0.5) / local_nu0:.4f}, "
          f"{local_surface:.3f}")
print("verified")
```

Output:

```
electron density: 85.0 nm^-3
bulk mean free path: 40.0 nm
film thickness: 10.0 nm
bulk Fermi wavenumber: 13.602 nm^-1
Fermi wavelength: 0.4619 nm
thickness period of subbands: 0.2310 nm
nu0 = kF d/pi: 43.298
nu in film at fixed density: 43.548
occupied subbands N: 43
density of states, film/bulk: 0.9931
bulk relaxation time: 25.40 fs
bulk resistivity: 1.644 microohm cm
confinement only, rho/rho_bulk: 1.0047
confinement only, rho: 1.651 microohm cm
thickness scan from: 9.54 nm
thickness scan to: 10.46 nm
lowest confinement change in scan: -0.58 %
highest confinement change in scan: 1.80 %
mean confinement change in scan: 0.59 %
mfp/d: 4.00
Phi, p=0, formula: 0.3671
Phi, p=0, Boltzmann grid: 0.3671
Phi, p=0.5, formula: 0.5680
Phi, p=0.5, Boltzmann grid: 0.5680
surface only, p=0, rho/rho_bulk: 2.724
surface only, p=0.5, rho/rho_bulk: 1.761
surface only, p=0, rho: 4.477 microohm cm
surface only, p=0.5, rho: 2.894 microohm cm
Phi, p=0, discrete subbands: 0.3560
Phi, p=0, endpoint estimate: 0.3558
both effects, p=0, rho/rho_bulk: 2.822
extra rho from confinement at p=0: 3.59 %
largest confinement rise 3/(4 nu0): 1.73 %
threshold diffuse fraction, solved: 1.16 %
threshold estimate lambda_F/mfp: 1.15 %
subband spacing at Fermi level: 327 meV
thermal energy at 300 K: 25.9 meV
wall-collision width hbar vF/d: 104 meV
d (nm), N, confinement rho ratio, surface rho ratio (p=0):
5, 21, 0.9931, 4.134
10, 43, 1.0047, 2.724
20, 86, 0.9989, 1.916
40, 173, 1.0018, 1.462
verified
```
